# D-optimal earlier exposure for a two-point fit of exponential uptake

**Setting.** A surface takes up mass with exposure $E$ (pressure times time) according to

$$m(E)=M\left(1-e^{-kE}\right),\qquad M>0,\quad k>0,$$

where $M$ is the saturation mass and $k$ the rate constant. Both are unknown and are to be fitted jointly from two measured masses, $y_1$ at exposure $E_1$ and $y_2$ at exposure $L$. The exposure $L$ is finite and fixed, being the longest that the process allows, and $0<E_1<L$. The errors of $y_1$ and $y_2$ are independent and Gaussian with zero mean. Their standard deviations $\sigma_1,\sigma_2$ are known and depend neither on exposure nor on the parameters, except in part (f) and in the exposure-error test of part (h). A design is called D-optimal if it maximizes the determinant of the Fisher information matrix. Use $x=kE_1$ and $X=kL$.

## (a) The criterion

**Question.** Find the determinant of the information matrix for $(M,k)$ and say what it measures.

**Answer.** Apart from a constant, the log-likelihood is $-\sum_i (y_i-m_i)^2/(2\sigma_i^2)$. Its expected negative second derivatives form the matrix

$$F=J^{T}WJ,\qquad W=\mathrm{diag}(\sigma_1^{-2},\sigma_2^{-2}),$$

where row $i$ of $J$ holds the derivatives of $m_i$ with respect to $M$ and $k$. These are

$$\frac{\partial m}{\partial M}=1-e^{-kE},\qquad \frac{\partial m}{\partial k}=ME\,e^{-kE}=\frac{M}{k}\,(kE)\,e^{-kE}.$$

Hence

$$J=\begin{pmatrix}1-e^{-x} & (M/k)\,x e^{-x}\\ 1-e^{-X} & (M/k)\,X e^{-X}\end{pmatrix},\qquad \det J=-\frac{M}{k}\,g(x),$$

$$g(x)=(1-e^{-X})\,x e^{-x}-X e^{-X}(1-e^{-x}).$$

Since $J$ is square, the determinant of the product factorizes:

$$\det F=\frac{(\det J)^2}{\sigma_1^2\sigma_2^2}=\frac{M^2 g(x)^2}{k^2\sigma_1^2\sigma_2^2}.$$

For small errors the fit responds linearly, $\delta y=J\,\delta\theta$ with $\theta=(M,k)$. The covariance of the fitted values is then $C=J^{-1}W^{-1}J^{-T}=F^{-1}$. An error ellipse $\delta\theta^{T}F\,\delta\theta=c$ has area $\pi c/\sqrt{\det F}$, so the D-optimal exposure gives the smallest ellipse in the $(M,k)$ plane.

A smooth one-to-one change of parameters, for instance from $k$ to the initial slope $Mk$, multiplies $\det F$ by a factor that depends on the parameters but not on $E_1$. The optimum is therefore the same for either choice.

## (b) Can the two parameters be separated?

**Question.** Show that $g>0$ for $0<x<X$. When do two measured masses determine $M$ and $k$ uniquely?

**Answer.** Define

$$b(y)=\frac{y}{e^{y}-1}=\frac{y e^{-y}}{1-e^{-y}},\qquad b(0^+)=1.$$

Its derivative is

$$b'(y)=\frac{e^{y}-1-y e^{y}}{(e^{y}-1)^2}.$$

The numerator vanishes at $y=0$ and has derivative $-y e^{y}<0$. It is therefore negative for $y>0$, and $b$ decreases strictly from 1 to 0. Taking the factor $(1-e^{-x})(1-e^{-X})$ out of $g$ gives

$$g(x)=(1-e^{-x})(1-e^{-X})\,[\,b(x)-b(X)\,],$$

which is positive for $0<x<X$ and zero at both ends. At $x=0$ the first measurement carries no information, because the mass is zero whatever the parameters are. At $x=X$ it repeats the second measurement and fixes the same combination of $M$ and $k$.

For the fit itself, dividing the two uptake equations removes $M$:

$$\frac{y_1}{y_2}=r(k)=\frac{1-e^{-kE_1}}{1-e^{-kL}}.$$

Because $k\,\frac{d}{dk}\ln(1-e^{-kE})=kE\,e^{-kE}/(1-e^{-kE})=b(kE)$, we have

$$k\,\frac{d\ln r}{dk}=b(kE_1)-b(kL)>0.$$

So $r$ rises steadily from $E_1/L$ at $k\to0$ to 1 at $k\to\infty$. For $y_2>0$ and $E_1/L<y_1/y_2<1$ there is one positive $k$, and then $M=y_2/(1-e^{-kL})$. Outside this range no finite positive pair fits both masses. As the ratio falls towards $E_1/L$, the fitted $k$ goes to zero and $M$ to infinity.

Inside the range the curve passes through both points and leaves no residual. Two points therefore cannot test the uptake law or supply the noise level.

## (c) The optimum

**Question.** Find the D-optimal $E_1$ and show that it is unique.

**Answer.** With $M$, $k$, $L$ and the noise held fixed, maximizing $\det F$ means maximizing $g$. The derivatives needed are $(x e^{-x})'=(1-x)e^{-x}$ and $(1-e^{-x})'=e^{-x}$, so

$$g'(x)=e^{-x}\left[(1-e^{-X})(1-x)-X e^{-X}\right].$$

The bracket is linear in $x$ with negative slope $-(1-e^{-X})$. It changes sign once, from plus to minus, at

$$x^*=1-\frac{X e^{-X}}{1-e^{-X}}=1-b(X).$$

Since $g$ vanishes at 0 and $X$ and is positive between them, this single turning point lies inside the interval and is the maximum. Dividing by $k$ gives

$$\boxed{E_1^*=\frac1k-\frac{L}{e^{kL}-1}}$$

The saturation mass and the noise have dropped out, but $k$ has not. The design is locally optimal: it needs a prior guess of the rate constant that it will help to measure.

The value of $g$ at the maximum follows from $Xe^{-X}=(1-e^{-X})\,b(X)$ and $x^*+b(X)=1$:

$$g(x^*)=(1-e^{-X})\left[x^*e^{-x^*}-b(X)(1-e^{-x^*})\right]=(1-e^{-X})\left[e^{-x^*}-b(X)\right].$$

## (d) Long and short final exposures

**Question.** Examine $X\to\infty$ and $X\to0$, and compare $E_1^*$ with the two simple choices $1/k$ and $L/2$.

**Answer.** For large $X$, $b(X)\approx X e^{-X}\to0$ and $E_1^*\to1/k$. The second measurement then gives $M$ alone, and the first is best placed where $\partial m/\partial k\propto x e^{-x}$ peaks.

For small $X$, write $e^X-1=X(1+X/2+X^2/6+\dots)$ and invert the series to second order:

$$b(X)=1-\frac X2-\frac{X^2}{6}+\frac{X^2}{4}+\dots=1-\frac X2+\frac{X^2}{12}+\dots$$

$$x^*=\frac X2-\frac{X^2}{12}+\dots$$

The optimum tends to half the longest exposure. In the same limit the factorized form of $g$ gives $g\approx xX(X-x)/2$, whose maximum is $X^3/8$. With $M$, $k$ and the noise fixed, the area of the error ellipse then grows as $L^{-3}$ when $L$ is shortened. The reason is that the uptake is almost a straight line, which yields the product $Mk$ but hardly its factors.

For any $X>0$,

$$b(X)+\frac X2=\frac X2\,\frac{e^X+1}{e^X-1}=\frac X2\coth\frac X2>1,$$

because $\tanh u<u$ for $u>0$. Hence $x^*=1-b(X)<X/2$, and $x^*<1$ since $b>0$. The optimum lies below both $L/2$ and $1/k$.

A numerical search on the determinant, with sensitivities taken by finite differences of the uptake law, shows the passage between the limits:

| $kL$ | $kE_1^*$ | $E_1^*/L$ |
|---|---|---|
| 0.3 | 0.143 | 0.475 |
| 1.0 | 0.418 | 0.418 |
| 3.0 | 0.843 | 0.281 |
| 6.0 | 0.985 | 0.164 |

## (e) Should the later point sit at the limit?

**Question.** Suppose that the later exposure may also be chosen, anywhere up to $L$. Where should it go?

**Answer.** Let $X$ now denote $k$ times the later exposure, and keep $x$ fixed. Since $(1-e^{-X})'=e^{-X}$ and $(Xe^{-X})'=(1-X)e^{-X}$,

$$\frac{\partial g}{\partial X}=e^{-X}\left[x e^{-x}-(1-X)(1-e^{-x})\right]=e^{-X}(1-e^{-x})\,[\,b(x)-1+X\,].$$

Part (d) gave $b(x)>1-x/2$, which exceeds $1-x$. The last bracket is therefore larger than $X-x>0$, and $g$ rises with the later exposure. Any other pair can be improved by moving its later point to $L$ and then its earlier point to $E_1^*$. Fixing the second measurement at the longest exposure is thus the best two-point choice, provided that the noise does not depend on exposure and that the cost of a longer run is not counted.

## (f) Noise proportional to the mass

**Question.** Let each error instead be a small fixed fraction $\rho$ of the mass. What happens to the optimum?

**Answer.** For small $\rho$, fit $\ln y$, whose error is then constant. The sensitivities become

$$\frac{\partial\ln m}{\partial M}=\frac1M,\qquad \frac{\partial\ln m}{\partial k}=\frac{b(kE)}{k},$$

and the size of the Jacobian determinant is $[b(x)-b(X)]/(Mk)$. This falls steadily as $x$ grows, so the criterion pushes $E_1$ towards zero and no interior optimum exists. The result of part (c) thus rests on the noise assumption.

A constant noise floor $\sigma$ added to the proportional part restores an interior optimum. As $E_1\to0$ the error then stays at $\sigma$ while $g\to0$, so the criterion vanishes at both ends of the interval.

## (g) Water dose in alumina growth

**Question.** Alumina is grown from alternating doses of trimethylaluminium and H$_2$O on a quartz crystal microbalance. The metal dose saturates, and the mass gain per cycle is recorded against water exposure. Take $M=35$ ng/cm², $k=20$ (Torr s)$^{-1}$, $L=0.080$ Torr s and $\sigma_1=\sigma_2=\sigma=0.50$ ng/cm². Find the optimum and the standard errors. What is lost by choosing $1/k$ or $L/2$, or by a wrong guess of $k$?

**Answer.** In this model a saturating metal dose restores the same methyl-covered surface before each water pulse. The pulse converts a fraction $1-e^{-kE}$ of the sites, and the next metal dose refills these, so the steady gain per cycle follows the uptake law.

Here $X=20\times0.080=1.6$ and $e^{X}-1=3.953$, so

$$E_1^*=0.0500-\frac{0.080}{3.953}=0.0298\ \text{Torr s},$$

or a pulse of 0.30 s at 0.1 Torr. The expected masses are 15.7 ng/cm² at $E_1^*$ and 27.9 ng/cm² at $L$, the latter being 80 % of saturation.

With $x^*=0.595$ and $b(X)=1.6/3.953=0.405$, part (c) gives $g=0.798\,(0.5514-0.4048)=0.117$. For equal noise, $C=\sigma^2J^{-1}J^{-T}$. Inverting the $2\times2$ matrix yields

$$\sigma_M=\frac{\sigma}{g}\sqrt{(x^*e^{-x^*})^2+(Xe^{-X})^2}=\frac{0.50}{0.1171}\sqrt{0.328^2+0.323^2}=1.97\ \text{ng/cm}^2,$$

$$\sigma_k=\frac{k\sigma}{Mg}\sqrt{(1-e^{-x^*})^2+(1-e^{-X})^2}=\frac{20\times0.50}{35\times0.1171}\sqrt{0.449^2+0.798^2}=2.23\ (\text{Torr s})^{-1}.$$

These are 5.6 % of $M$ and 11 % of $k$. The correlation is $-0.96$: a larger $M$ with a smaller $k$ gives nearly the same two masses. The short final exposure is costly. For $L\to\infty$ the best $g$ is $e^{-1}=0.368$, which would make the ellipse area smaller by a factor of $0.368/0.117=3.1$.

For two parameters the D-efficiency of another $E_1$ is the square root of the ratio of determinants, $g(x)/g(x^*)$. Repeating both measurements $n$ times multiplies $F$ by $n$ and this square root by $n$ as well. An efficiency of 0.76 therefore costs a factor of $1/0.76=1.3$ in repeats. With $L$ fixed:

| Choice of $E_1$ | $E_1$ (Torr s) | Efficiency |
|---|---|---|
| $1/k$ | 0.0500 | 0.764 |
| $L/2$ | 0.0400 | 0.931 |
| optimum for a guess of $k/2$ | 0.0347 | 0.983 |
| optimum for a guess of $2k$ | 0.0216 | 0.944 |

The efficiency is about 95 % or higher from 0.022 to 0.038 Torr s. In this example a guess of $k$ wrong by a factor of two costs at most 6 %, less than the use of $L/2$.

## (h) How far can the numbers be trusted?

**Question.** Set the parameters beside the real process, and judge the linearization and the neglected effects.

**Answer.** The inputs are rough typical values, not a measurement. At a film density of about 3 g/cm³, 35 ng/cm² is 0.117 nm per cycle, close to the roughly 0.1 nm known for this process. Three water molecules are used per Al$_2$O$_3$ unit, which makes $6.2\times10^{14}$ cm$^{-2}$ per saturated cycle. At 450 K the kinetic flux $p/\sqrt{2\pi m_{\mathrm w}k_BT}$, with $m_{\mathrm w}$ the mass of a water molecule, is $3.9\times10^{20}$ cm$^{-2}$ s$^{-1}$ per Torr. The chosen $k$ thus implies an initial reaction probability of $20\times6.2\times10^{14}/(3.9\times10^{20})=3\times10^{-5}$. The model also assumes a single rate constant for all sites, which a real surface need not obey. If 10 % of $M$ belonged to sites ten times slower, the fit at the same two exposures would return $M=32.4$ ng/cm², 7 % too low, and $k=19.6$ (Torr s)$^{-1}$. A design recomputed from this fitted $k$ would again place $E_1$ at 0.030 Torr s.

*Linearization.* The two equations were also solved without linearization for a weighted grid of errors that represents uniform distributions. Bounded errors were used because Gaussian tails reach mass ratios for which part (b) finds no finite fit, although at $E_1^*$ with the example's noise the probability of this is only about $10^{-23}$. With a standard deviation of 0.01 ng/cm², the determinant of the covariance of the fitted values is smallest at 0.0298 Torr s, as derived. With the example's 0.50 ng/cm² the minimum moves to 0.0277 Torr s, 7 % earlier. At the original $E_1^*$ these uniform errors give standard deviations of 2.02 ng/cm² and 2.24 (Torr s)$^{-1}$ and a mean fitted $M$ of 35.2 ng/cm². Gaussian errors of the same size give nearly the same values, with 2.05 ng/cm² for the standard deviation of $M$. These Gaussian figures leave out the remote tail, where the fitted $M$ grows as the inverse distance of the ratio from $E_1/L$ and the moments strictly diverge.

*Exposure error.* An independent 3 % error of each exposure adds a mass error $0.03\,E\,m'(E)$, which depends on $E_1$ and so breaks the noise assumption. Treated as extra variance, it moves the optimum to 0.0265 Torr s. If that exposure were used when no such error is present, the efficiency would still be 0.99. This value is linearized.

*Systematic effects.* The strengths below are assumed for illustration, and both exposures are held at $E_1^*$ and $L$. The true values are 35 ng/cm² and 20 (Torr s)$^{-1}$.

| Effect | Fitted $M$ | Fitted $k$ |
|---|---|---|
| 0.5 ng/cm² background growth per cycle | 35.0 | 20.8 |
| metal dose refills 95 % of open sites | 32.9 | 21.1 |
| second run 5 K hotter, barrier 0.10 eV | 35.7 | 19.4 |

In the last row $k$ is taken to vary as $T^{-1/2}e^{-E_a/k_BT}$, where $E_a$ is the barrier. The value 0.10 eV is a low choice: a reaction probability of $3\times10^{-5}$ at 450 K allows a barrier up to 0.40 eV. The same drift gives $M=37.6$ ng/cm² at 0.3 eV and 38.6 ng/cm² at 0.4 eV, both beyond the standard error. The slow sites shift $M$ by 2.6 ng/cm², more than its standard error of 1.97 ng/cm². With the incomplete metal dose the saturated gain per cycle is itself only $0.95\times35=33.25$ ng/cm², so the fitted 32.9 lies 2.1 below the full-coverage value but only 0.36 below the saturated growth of that process. Repeating the same two exposures would shrink the random error but leave these shifts in place, and by part (b) the fit would show no misfit. A third exposure is needed to test the uptake law, at some cost in D-efficiency if the law is in fact true, but it is not sufficient. Between 0.001 Torr s and $L$ the fitted curve stays within 0.01 ng/cm² of the slow-site curve and within 0.03 ng/cm² of the incomplete-dose curve, far below the noise of 0.50 ng/cm², so no third point in this range would reveal either. The background leaves a misfit of up to about 0.5 ng/cm² at very short exposure, which a few repeats can show.

The remaining digits are in the numerical output.

## Table of computed values

```
Input saturation mass M: 35.0 ng/cm2 per cycle
Input rate constant k: 20.0 1/(Torr s)
Input longest exposure L: 0.080 Torr s
Input mass noise sigma: 0.50 ng/cm2
Input temperature: 450 K
Input film density (rough): 3.0 g/cm3
Film thickness per cycle: 0.117 nm
Water consumed per saturated cycle: 6.20e+14 1/cm2
Water flux per pressure: 3.90e+20 1/(cm2 s Torr)
Implied initial reaction probability: 3.2e-05 (no unit)
k*L: 1.600 (no unit)
exp(k*L) - 1: 3.9530 (no unit)
Optimal k*E1: 0.5952 (no unit)
Optimal earlier exposure E1*: 0.02976 Torr s
E1* as pulse length at 0.1 Torr: 0.298 s
E1* from scatter of exact fits: 0.02976 Torr s
1/k: 0.0500 Torr s; L/2: 0.0400 Torr s
g at optimum: 0.1171 (no unit)
Mass at E1*: 15.70 ng/cm2
Mass at L: 27.93 ng/cm2
Standard error of M: 1.97 ng/cm2
Standard error of k: 2.23 1/(Torr s)
Correlation of M and k: -0.961 (no unit)
Efficiency at E1 = 1/k: 0.764 (no unit)
Efficiency at E1 = L/2: 0.931 (no unit)
95 % efficiency window: 0.0220 to 0.0384 Torr s
k guessed as 0.5 k: E1 0.0347 Torr s, efficiency 0.983
k guessed as 2.0 k: E1 0.0216 Torr s, efficiency 0.944
Search at k*L = 0.3: k*E1 = 0.1425, E1/L = 0.4750
Search at k*L = 1.0: k*E1 = 0.4180, E1/L = 0.4180
Search at k*L = 1.6: k*E1 = 0.5953, E1/L = 0.3720
Search at k*L = 3.0: k*E1 = 0.8428, E1/L = 0.2809
Search at k*L = 6.0: k*E1 = 0.9851, E1/L = 0.1642
Search at k*L = 12.0: k*E1 = 0.9999, E1/L = 0.0833
Finite noise: mean M 35.20 ng/cm2, mean k 20.04 1/(Torr s)
Finite noise: std M 2.02 ng/cm2, std k 2.24 1/(Torr s)
Finite noise: best E1 0.02768 Torr s
Exposure error 3 %: best E1 0.02647 Torr s
Efficiency of that E1 without exposure error: 0.9915
Slow sites: 10 % of M at 0.10 k
Background growth: 0.50 ng/cm2 per cycle
Incomplete metal dose: 95 % of sites
Drift of second run: 5 K with barrier 0.10 eV
Fit with slow sites: M 32.40 ng/cm2, k 19.62 1/(Torr s)
Fit with background: M 35.05 ng/cm2, k 20.84 1/(Torr s)
Fit with incomplete metal dose: M 32.89 ng/cm2, k 21.10 1/(Torr s)
Fit with temperature drift: M 35.73 ng/cm2, k 19.45 1/(Torr s)
```
